# Forces and the overlap term in a one-dimensional PAW-form diatomic model

## Question

Two atoms A and B lie on a line at $R_A$ and $R_B$, with $d=R_B-R_A>0$. Two electrons, which do not interact with each other, occupy the lowest orbital $\psi$ of

$$H\psi=\varepsilon S\psi,\qquad \langle\psi|S|\psi\rangle=1,$$

$$H=-\frac12\frac{d^2}{dx^2}+\sum_a v(x-R_a)+\sum_a|p_a\rangle D_a\langle p_a|,\qquad S=1+\sum_a|p_a\rangle q_a\langle p_a|.$$

Hartree atomic units are used, and $\psi$ is real. The local potential, the projectors and the repulsion of the ions are

$$v(x)=-\frac{1}{\sqrt{x^2+1}},\qquad p_a(x)=\frac{1}{(\pi s^2)^{1/4}}\,e^{-(x-R_a)^2/(2s^2)},\qquad E_{\rm ion}=\frac{1}{\sqrt{d^2+1}}.$$

The total energy is $E=f\varepsilon+E_{\rm ion}$ with $f=2$. The numbers $D_a$ and $q_a$ do not depend on the atomic positions. The parameters are round model values: $R_A=-1$, $R_B=1$ and $s=0.5$ bohr; $q_A=0.4$, $q_B=0.2$; $D_A=0.3$, $D_B=-0.1$ hartree.

## (a) What do $q_a$ and $D_a$ represent, and is $S$ positive definite?

**Answer.** In the projector augmented-wave (PAW) method, the smooth orbital $\psi$ stands for an all-electron orbital $\psi_{\rm AE}$. The two agree outside the augmentation regions $\Omega_a$. Take one partial wave per atom and let it be complete there, so that inside $\Omega_a$

$$\psi=\tilde\phi_aP_a,\qquad \psi_{\rm AE}=\phi_aP_a,\qquad P_a=\langle p_a|\psi\rangle .$$

The two norms then differ by the contributions of the regions:

$$\langle\psi_{\rm AE}|\psi_{\rm AE}\rangle=\langle\psi|\psi\rangle+\sum_aq_aP_a^2=\langle\psi|S|\psi\rangle,\qquad q_a=\langle\phi_a|\phi_a\rangle_{\Omega_a}-\langle\tilde\phi_a|\tilde\phi_a\rangle_{\Omega_a}.$$

Thus $q_a$ is the norm missing from the smooth partial wave. In the same way, $D_a=\langle\phi_a|h|\phi_a\rangle_{\Omega_a}-\langle\tilde\phi_a|\tilde h|\tilde\phi_a\rangle_{\Omega_a}$ corrects the energy, where $h$ and $\tilde h$ are the all-electron and smooth local Hamiltonians.

Here $q_a$ and $D_a$ are simply given, so the model has the form of PAW without being a PAW calculation of a real molecule. Its Gaussians also overlap slightly, $\langle p_A|p_B\rangle=e^{-d^2/(4s^2)}=e^{-4}=0.018$, whereas ideal augmentation regions do not. The force derivation below does not require zero overlap. Nor is one partial wave complete in this model. For an even $\tilde\phi_a$ and a projector confined to $\Omega_a$, completeness would make $\psi$ even about $R_a$ inside the region, and the projector forces of part (c) would vanish. Here the part of $\psi$ odd about $R_A$ carries about a quarter of $\int\psi^2\,dx$ within 1 bohr of A. In PAW with several partial waves per atom, the projector forces also receive cross terms between different projectors.

For any function $\chi\neq0$,

$$\langle\chi|S|\chi\rangle=\langle\chi|\chi\rangle+\sum_aq_a\langle p_a|\chi\rangle^2\ge\langle\chi|\chi\rangle>0,$$

because both $q_a$ are positive. Hence $S$ is positive definite.

## (b) Find the derivative of $\varepsilon$ with respect to an atomic position.

**Answer.** Write $\partial$ for $\partial/\partial R_a$. Since $\langle\psi|S|\psi\rangle=1$, the eigenvalue is $\varepsilon=\langle\psi|H|\psi\rangle$. For a nondegenerate level, $\psi$ can be differentiated. As $H$ is symmetric and $\psi$ real,

$$\partial\varepsilon=\langle\psi|\partial H|\psi\rangle+2\langle\partial\psi|H|\psi\rangle
=\langle\psi|\partial H|\psi\rangle+2\varepsilon\langle\partial\psi|S|\psi\rangle .$$

The second equality uses $H\psi=\varepsilon S\psi$. The remaining orbital response follows from the norm condition, which holds at every position:

$$0=\partial\langle\psi|S|\psi\rangle=2\langle\partial\psi|S|\psi\rangle+\langle\psi|\partial S|\psi\rangle .$$

Substitution gives

$$\boxed{\partial\varepsilon=\langle\psi|\partial H-\varepsilon\,\partial S|\psi\rangle}$$

If $S$ were the unit operator, the norm condition would make the response term vanish. Here the metric moves with the atoms, so the orbital's response must change its norm in the metric $S$ held fixed, $2\langle\partial\psi|S|\psi\rangle$, by $-\langle\psi|\partial S|\psi\rangle$ to compensate, and this shifts the eigenvalue by $\varepsilon$ times that amount.

In a finite basis, the result is guaranteed when the basis functions stay fixed. The eigenvalue equation then holds within their span, and $\partial\psi$ lies in that span. If the functions $\chi_i$ move, $\partial\psi$ also contains $\sum_ic_i\,\partial\chi_i$, where $c_i$ are the expansion coefficients. This adds $2\langle\sum_ic_i\,\partial\chi_i|H-\varepsilon S|\psi\rangle$, which vanishes if $\sum_ic_i\,\partial\chi_i$ lies in the span of the basis, as in the complete-basis limit, but need not vanish otherwise.

## (c) Obtain the force for the Gaussian projectors.

**Answer.** The normalization factor of $p_a$ does not contain $R_a$. Differentiating the exponent gives

$$\frac{\partial p_a}{\partial R_a}=\frac{x-R_a}{s^2}\,p_a .$$

Define $P'_a=\langle\partial p_a/\partial R_a|\psi\rangle$. The product rule gives two equal terms for real functions:

$$\langle\psi|\partial S|\psi\rangle=q_a\left(P'_aP_a+P_aP'_a\right)=2q_aP_aP'_a .$$

The $D_a$ term of $H$ likewise gives $2D_aP_aP'_a$. For the local potential,

$$\frac{\partial}{\partial R_a}\left\{-\left[(x-R_a)^2+1\right]^{-1/2}\right\}=-\frac{x-R_a}{[(x-R_a)^2+1]^{3/2}} .$$

With $F_a=-\partial E/\partial R_a=-f\,\partial\varepsilon-\partial E_{\rm ion}/\partial R_a$, the force is

$$\boxed{F_a=f\int\frac{(x-R_a)\,\psi^2}{[(x-R_a)^2+1]^{3/2}}\,dx-2fD_aP_aP'_a+2f\varepsilon q_aP_aP'_a-\frac{\partial E_{\rm ion}}{\partial R_a}}$$

The ionic part is $+d/(d^2+1)^{3/2}$ on B and the opposite on A.

This formula relies on fixed $D_a$. In PAW, $D_a$ as defined in part (a) contains the potential of the neighbouring atoms over $\Omega_a$, so it changes when they move, and the force gains $-f\sum_bP_b^2\,\partial D_b/\partial R_a$. The term need not be small. If the neighbour's potential is taken as constant over each region, the rule of part (f) lets $D_a$ vary as $q_av(d)$. With the values of part (d), this adds an attraction $f(q_AP_A^2+q_BP_B^2)\,d/(d^2+1)^{3/2}=0.053$ hartree/bohr, about half of the force found there. The model leaves this term out.

The first term has a direct reading: electron density to the right of an atom pulls it to the right. In the projector terms, $\partial p_a/\partial R_a=-dp_a/dx$, so integration by parts gives $P'_a=\int p_a\,(d\psi/dx)\,dx$. This is the slope of the orbital weighted by the projector. For an isolated atom, the nondegenerate lowest orbital is even or odd about $R_a$. If it is even, $P'_a=0$; if it is odd, $P_a=0$. Either way the projector terms exert no force.

## (d) Evaluate the force on each atom.

**Answer.** The eigenvalue problem was solved by matrix diagonalization in a fixed basis of sinc functions on 201 points from $-16$ to $16$ bohr, spaced by 0.16 bohr. Integrals with the potential and the projectors became sums over the points. The lowest level is $\varepsilon=-1.033218$ hartree, and the next lies 0.384 hartree above it, so the level is nondegenerate. The projections are

- atom A: $P_A=0.306423$, $P'_A=0.319446$ bohr$^{-1}$;
- atom B: $P_B=0.743307$, $P'_B=-0.111118$ bohr$^{-1}$.

The overall sign of $\psi$ is arbitrary, but it cancels in $P_aP'_a$. The signs of $P'_a$ show that the weighted slope is upward at A and downward at B. The plain norm is $\langle\psi|\psi\rangle=0.851941$, and the projectors supply the rest:

$$0.851941+0.4(0.306423)^2+0.2(0.743307)^2=1.00000 .$$

For A, $P_AP'_A=0.097886$ bohr$^{-1}$. Its two projector contributions, in hartree/bohr, are

$$-2(2)(0.3)(0.097886)=-0.11746,$$

$$2(2)(-1.033218)(0.4)(0.097886)=-0.16182 .$$

For B, $P_BP'_B=-0.082595$ bohr$^{-1}$, and the same two terms are

$$-2(2)(-0.1)(-0.082595)=-0.03304,$$

$$2(2)(-1.033218)(0.2)(-0.082595)=+0.06827 .$$

The ionic force has magnitude $2/5^{3/2}=0.17889$ hartree/bohr. With the local integrals evaluated on the grid, the contributions in hartree/bohr are:

| Term | On A | On B |
|---|---:|---:|
| local | 0.34998 | −0.10593 |
| $D_a$ | −0.11746 | −0.03304 |
| overlap | −0.16182 | 0.06827 |
| ionic | −0.17889 | 0.17889 |
| sum | −0.10819 | 0.10819 |

Thus $F_A=-0.10819$ hartree/bohr $=-5.563$ eV/Å, and $F_B$ is its opposite. At this separation the atoms are pushed apart.

## (e) Compare the analytic force with finite differences of the energy.

**Answer.** Let $E(t)$ be the energy after one atom has moved by $t$, with the other atom fixed and the eigenvalue problem solved again. Taylor expansion about $t=0$ removes the even terms from the difference:

$$-\frac{E(t)-E(-t)}{2t}=-E'(0)-\frac{t^2}{6}E'''(0)+O(t^4).$$

The first term on the right is the force, and the second is the leading error of the two-point formula. For atom A, the deviation from the analytic force is:

| $t$ (bohr) | Deviation (hartree/bohr) |
|---:|---:|
| 0.08 | $-2.249\times10^{-4}$ |
| 0.04 | $-5.624\times10^{-5}$ |
| 0.02 | $-1.406\times10^{-5}$ |
| 0.01 | $-3.516\times10^{-6}$ |

Halving the step divides the deviation by about four, as the $t^2$ term requires. With a fixed error in the analytic force, the deviation would instead level off at a nonzero constant as $t\to0$.

The $t^2$ error can be removed. With $\Delta(t)=E(t)-E(-t)=2tE'+t^3E'''/3+O(t^5)$,

$$8\Delta(t)-\Delta(2t)=(16-4)tE'+\left(\frac83-\frac83\right)t^3E'''+O(t^5)=12tE'+O(t^5).$$

The four-point force is therefore $-[8\Delta(t)-\Delta(2t)]/(12t)$, with an error of order $t^4$. At $t=0.005$ bohr it gives $-0.10818648$ hartree/bohr on A and $+0.10818648$ on B. The analytic values agree to all the digits shown; the differences are below $10^{-11}$ hartree/bohr.

## (f) What error results from omitting the overlap term? Does it depend on the zero of energy?

**Answer.** Keep the correct $\psi$, $\varepsilon$ and $S$-normalization, and omit only $2f\varepsilon q_aP_aP'_a$ from the force. The error, defined as incomplete minus complete force, is

$$\boxed{\delta F_a=-2f\varepsilon q_aP_aP'_a}$$

Part (d) gives

$$\delta F_A=+0.16182\ \text{hartree/bohr}=+8.321\ \text{eV/Å},$$

$$\delta F_B=-0.06827\ \text{hartree/bohr}=-3.511\ \text{eV/Å}.$$

Relative to the magnitude of the complete force, these are 150% and 63%. The incomplete force on A is $+0.05363$ hartree/bohr, which has the wrong sign. On B it is $+0.03992$ hartree/bohr, which has the right sign but is too small.

Now add a constant $C$ to the potential. Both $h$ and $\tilde h$ gain $C$, so by part (a) $D_a$ becomes $D_a+Cq_a$. Altogether,

$$H\to H+C+\sum_a|p_a\rangle Cq_a\langle p_a|=H+CS,\qquad (H+CS)\psi=(\varepsilon+C)S\psi .$$

The orbital is unchanged, and $E$ gains the constant $fC$. The $D_a$ force changes by $-2fCq_aP_aP'_a$ and the overlap force by $+2fCq_aP_aP'_a$. These cancel, so the complete force is unchanged. The omission error becomes

$$\delta F_a(C)=-2f(\varepsilon+C)q_aP_aP'_a .$$

For $C=1$ hartree, $\varepsilon+C=-0.033218$ hartree, and the errors fall to $0.00520$ on A and $-0.00219$ hartree/bohr on B. At $C=-\varepsilon$ they vanish, but only at this geometry, since $\varepsilon$ changes as the atoms move. The size of the error is therefore tied to the chosen energy zero, and a small value at one choice does not justify the omission. With several occupied levels of different energy, no single $C$ makes every $\varepsilon_n+C$ vanish.

## (g) What do the net force and the work done on B reveal?

**Answer.** Moving both atoms by the same distance leaves $d$ and the spectrum unchanged. Hence

$$F_A+F_B=-\left(\frac{\partial}{\partial R_A}+\frac{\partial}{\partial R_B}\right)E=0 .$$

The incomplete forces at the original energy zero instead add to

$$0.05363+0.03992=0.09355\ \text{hartree/bohr}.$$

The isolated pair would accelerate itself. This symptom is not always present. For two identical atoms, reflection about the midpoint gives $P_AP'_A=-P_BP'_B$, so the two errors cancel in the sum while each force can still be wrong.

Energy balance gives a second criterion. Hold A fixed and move B from 1 to 2 bohr. Since $F_B=-\partial E/\partial R_B$,

$$W=\int_1^2F_B\,dR_B=-\Delta E .$$

Diagonalization at the two end points gives $\Delta E=-0.01358$ hartree. Integrating the complete force by 12-point Gauss–Legendre quadrature, with a new diagonalization at each point, gives $W=+0.01358$ hartree, as required. The incomplete force gives $W_{\rm inc}=-0.06730$ hartree. The imbalance is

$$W_{\rm inc}+\Delta E=-0.06730-0.01358=-0.08087\ \text{hartree}$$

from the unrounded values, about six times the magnitude of the true energy change. The incomplete force on B starts outward, yet its total work is negative, so it must turn inward along the path. In a dynamical calculation, such a force would not conserve the energy $E$ plus the kinetic energy of the atoms.
